# Square-root collapse of a pinching line

A dark line in the aerial image prints as the strip in which the intensity stays below the resist threshold. I want the width of that strip as the threshold comes down to the minimum intensity of the line, its derivatives with respect to threshold, dose and mask size, and the shape of the break that follows.

## Premises and conventions

I let $y$ run along the line and $x$ across it, and I quote all lengths, mask dimensions included, at wafer scale. Subscripts $x$ and $y$ denote partial derivatives.

**P1. Image.** The intensity $I(x,y)$ is normalised to 1 for a fully clear mask. It is independent of dose and has continuous derivatives of all orders in position and in the mask dimensions.

**P2. Resist.** The resist is positive and has a sharp threshold. At relative dose $D$ it remains where $DI<T_0$ and is removed elsewhere. The printed edges are therefore the contour $I=T$, with

$$T=\frac{T_0}{D}. \tag{1}$$

**P3. Dark line.** On a cut at fixed $y$, the intensity has a minimum $I_{\mathrm m}>0$ at $x=x_{\mathrm m}$, where

$$I_x(x_{\mathrm m})=0,\qquad C\equiv I_{xx}(x_{\mathrm m})>0. \tag{2}$$

By curvature I mean this second derivative, with no factor of $1/2$ absorbed in it.

**P4. Range of thresholds.** There is an interval around $x_{\mathrm m}$ in which $I_x<0$ to the left of $x_{\mathrm m}$ and $I_x>0$ to the right. The threshold lies below the intensity at both ends of this interval.

I call $s=T-I_{\mathrm m}$ the margin. For $s>0$, P4 and the intermediate value theorem give one edge $x_-$ on the left and one edge $x_+$ on the right, and the printed width is $w=x_+-x_-$. For $s\le0$ no resist remains in the interval. Pinch-off is the limit $s\to0^+$.

## The width near pinch-off

I put $u=x-x_{\mathrm m}$ and apply Taylor's theorem with the remainder in integral form. The linear term vanishes by (2), which leaves

$$I(x_{\mathrm m}+u)=I_{\mathrm m}+\tfrac12Cu^2f(u),\qquad f(u)=\frac2C\int_0^1(1-t)\,I_{xx}(x_{\mathrm m}+tu)\,dt. \tag{3}$$

The function $f$ is smooth by P1. The weight $2(1-t)$ integrates to 1, so $Cf(u)$ is a weighted mean of the second derivative between the minimum and the point $u$, and $f(0)=1$. Setting the intensity equal to $T$ gives the edge condition

$$u^2f(u)=r^2,\qquad r\equiv\sqrt{\frac{2s}{C}}. \tag{4}$$

For a parabolic profile $f=1$ and the edges lie at $u=\pm r$. Their separation $2r$ is

$$w_0=\sqrt{\frac{8\,(T-I_{\mathrm m})}{C}}. \tag{5}$$

To show that (5) is the limiting law for any profile that obeys the premises, I bound the mean in (3). Suppose that $0<C_-\le I_{xx}\le C_+$ between the two edges. Then $Cf$ lies between $C_-$ and $C_+$ at either edge, and by (4) each edge is at a distance between $\sqrt{2s/C_+}$ and $\sqrt{2s/C_-}$ from the minimum. Adding the two distances gives

$$\sqrt{\frac{8s}{C_+}}\le w\le\sqrt{\frac{8s}{C_-}}. \tag{6}$$

The intensity is strictly monotonic on each side, so both edges approach $x_{\mathrm m}$ as $s\to0^+$. By continuity of $I_{xx}$, I can then let $C_-$ and $C_+$ both tend to $C$. Hence $w/w_0\to1$, and the width collapses as the square root of the margin.

## The first correction

A neighbour on one side makes the profile asymmetric, so I keep the odd derivatives when I expand $f$. Inserting the Taylor series of $I_{xx}$ in (3) gives

$$f(u)=1+pu+qu^2+O(u^3),\qquad p=\frac{I_{xxx}}{3C},\qquad q=\frac{I_{xxxx}}{12C},$$

with the derivatives taken at $x_{\mathrm m}$. I introduce the coordinate $\xi=u\sqrt{f(u)}$, in which the edge condition (4) reads $\xi=\pm r$. The binomial series gives

$$\xi=u+\frac p2u^2+\left(\frac q2-\frac{p^2}{8}\right)u^3+O(u^4).$$

Since $d\xi/du=1$ at $u=0$, the inverse function theorem supplies a smooth inverse $u=U(\xi)$ near the minimum. I substitute $U=\xi+c_2\xi^2+c_3\xi^3+\dots$ and compare powers. The terms in $\xi^2$ require $c_2+p/2=0$. The terms in $\xi^3$ require $c_3+pc_2+q/2-p^2/8=0$. Therefore

$$U(\xi)=\xi-\frac p2\,\xi^2+\frac{5p^2-4q}{8}\,\xi^3+O(\xi^4). \tag{7}$$

The width is $U(r)-U(-r)$, in which the even powers cancel. With $r=w_0/2$,

$$w=w_0\left[1+\beta w_0^2+O(w_0^4)\right],\qquad \beta=\frac{5p^2-4q}{32}. \tag{8}$$

The centre of the printed line is the mean of the two edges, in which the odd powers cancel:

$$\frac{x_++x_-}{2}=x_{\mathrm m}-\frac{p\,w_0^2}{8}+O(w_0^4). \tag{9}$$

To first order in $p$, asymmetry thus moves both edges in the same direction and leaves their separation unchanged. The relative correction to (5) is of order $w_0^2$, which is first order in the margin.

## Sensitivity to threshold and dose

I differentiate the edge conditions $I(x_\pm)=T$ with respect to $T$ and obtain $dx_\pm/dT=1/I_x(x_\pm)$. The slope is positive at the right edge and negative at the left edge, so the two contributions add:

$$\frac{dw}{dT}=\frac{1}{I_x(x_+)}+\frac{1}{|I_x(x_-)|}. \tag{10}$$

On the parabola the slopes at the edges are $\pm Cw_0/2$, and each term equals $2/(Cw_0)$. The sum is

$$\frac{dw_0}{dT}=\frac{4}{Cw_0}=\sqrt{\frac{2}{C\,(T-I_{\mathrm m})}}. \tag{11}$$

For the general profile I apply the chain rule to (8), which multiplies (11) by $1+3\beta w_0^2+O(w_0^4)$. Equation (8) also gives $1/w_0=(1/w)[1+\beta w^2+O(w^4)]$. Combining the two factors,

$$\frac{dw}{dT}=\frac{4}{Cw}\left[1+4\beta w^2+O(w^4)\right]. \tag{12}$$

Under P1–P4 the sensitivity therefore diverges as $4/(Cw)$ at pinch-off. Equation (10) identifies the cause: the edges move towards a stationary point of the intensity, where the slopes in both denominators vanish.

From (1), $dT/d\ln D=-T$, so at leading order the response to dose is

$$\frac{dw}{d\ln D}=-\frac{4T}{Cw}. \tag{13}$$

The line closes on this cut when $T=I_{\mathrm m}$, that is, at the dose $D_*=T_0/I_{\mathrm m}$. The fractional increase of dose that takes it there is

$$\frac{D_*}{D}-1=\frac{T-I_{\mathrm m}}{I_{\mathrm m}}=\frac{Cw_0^2}{8I_{\mathrm m}}. \tag{14}$$

For a given image, halving $w_0$ doubles the sensitivity (11) and divides this dose reserve by four.

The same equations tell me what a linear extrapolation predicts. The tangent to $w_0(T)$ reaches zero width after the threshold has fallen by

$$\frac{w_0}{dw_0/dT}=\frac{Cw_0^2}{4}=2s,$$

which is twice the true margin. The squared width $w_0^2=8(T-I_{\mathrm m})/C$ is linear in $T$, with the finite slope $8/C$. Its tangent reaches zero at $T=I_{\mathrm m}$, so I locate pinch-off by extrapolating $w^2$.

## The neck and the break along the line

I now let the cut move. Because $I_{xx}>0$, the implicit function theorem makes the position of the minimum a smooth function $x_{\mathrm m}(y)$. Differentiating $I_x(x_{\mathrm m}(y),y)=0$ gives $dx_{\mathrm m}/dy=-I_{xy}/I_{xx}$.

I define the floor of the dark line as $V(y)=I(x_{\mathrm m}(y),y)$. Its first derivative is $V'=I_y$, because the term from the moving minimum contains $I_x=0$. A second differentiation gives

$$V''=I_{yy}+I_{xy}\frac{dx_{\mathrm m}}{dy}=I_{yy}-\frac{I_{xy}^2}{I_{xx}}. \tag{15}$$

**P5. Hotspot.** The floor has a local maximum at $y=0$, with $B\equiv-V''(0)>0$. From here on, $I_{\mathrm m}$, $C$, $s$ and $w_0$ refer to the cut $y=0$.

At the hotspot both first derivatives of $I$ vanish, and by (15) the determinant of its Hessian is $-BC<0$. The hotspot is therefore a saddle point of the image.

Near it the floor is $V=I_{\mathrm m}-By^2/2+O(y^3)$, so the margin on a neighbouring cut is $s+By^2/2$. I treat $s$ and $y^2$ as small quantities of the same order and apply (5) to each cut. The variation of the curvature with $y$ enters at higher order, and the leading terms are

$$w(y)^2=w_0^2+\frac{4B}{C}\,y^2. \tag{16}$$

For $s>0$ the edges form the two branches of a hyperbola with a waist $w_0$. At $s=0$ they become two straight lines that cross at the saddle.

For $T$ slightly below $I_{\mathrm m}$, the cuts with $V(y)\ge T$ carry no resist, and the line is broken. The function $-V$ has a minimum $-I_{\mathrm m}$ with curvature $B$, and the break is the interval in which $-V\le-T$. This is the problem that led to (5), with $C$ replaced by $B$ and $s$ by $I_{\mathrm m}-T$. The gap between the two tips, measured along $y$, is at leading order

$$g_0=\sqrt{\frac{8\,(I_{\mathrm m}-T)}{B}}. \tag{17}$$

## Consequence for proximity correction

Let $a$ be the mask width of the line, and let $\kappa=-\partial I/\partial a$ at the minimum on the cut $y=0$. I take $\kappa>0$, so that a wider mask line darkens the minimum. The displacement of $x_{\mathrm m}$ with $a$ does not affect $dI_{\mathrm m}/da$, again because $I_x=0$ there. Hence $dI_{\mathrm m}/da=-\kappa$, and (5) gives

$$\frac{dw_0}{da}=\frac{4\kappa}{Cw_0}-\frac{w_0}{2C}\frac{dC}{da}.$$

The second term is of order $w_0$, and so is the derivative of the correction in (8). The mask error factor is consequently

$$M\equiv\frac{dw}{da}=\frac{4\kappa}{Cw}+O(w). \tag{18}$$

Consider a correction loop that aims at a target width $w_{\mathrm t}$ with a fixed gain $\gamma>0$, through the update $a_{n+1}=a_n+\gamma\,[w_{\mathrm t}-w(a_n)]$. Linearising about its solution, I find that each step multiplies the error in $a$ by $1-\gamma M$. Small errors shrink when $0<\gamma M<2$ and grow when $\gamma M>2$. With the leading term of (18), the condition for them to shrink is

$$\gamma<\frac{Cw_{\mathrm t}}{2\kappa}. \tag{19}$$

The admissible gain thus falls to zero in proportion to the width of the neck that the loop is asked to hold.

## Numerical illustration: an ArF dry line beside a printing assist

### The model image

I take the ArF wavelength $\lambda$ = 193 nm as given and assume a dry lens with numerical aperture NA = 0.85. I assume a scalar field, a thin binary mask and coherent illumination at normal incidence. The lens is in focus, has no aberrations and transmits the orders inside its pupil with unit weight. All the numbers below belong to this model.

The mask repeats with assumed periods $P_x$ = 600 nm and $P_y$ = 400 nm. An opaque line of assumed width $a$ = 70 nm runs along $x=0$. Each cell also holds an opaque assist of assumed width $b$ = 60 nm and assumed length $\ell$ = 240 nm. Its centre lies on $y=0$ at an assumed distance $d$ = 200 nm from the centre of the line. The assumed threshold at $D=1$ is $T_0$ = 0.30.

The diffraction order $(j,k)$ passes the lens if its pupil radius $(\lambda/\mathrm{NA})\sqrt{(j/P_x)^2+(k/P_y)^2}$ is below 1. This radius is 0.946 for $(2,1)$, 1.14 for $(3,0)$ and 1.14 for $(0,2)$. The transmitted orders are therefore those with $|j|\le2$ and $|k|\le1$.

A periodic window of width $b$ and period $P$ has the mean value $b/P$. Its cosine coefficients are $(2/P)\int_{-b/2}^{b/2}\cos(2\pi jx/P)\,dx$. Evaluating the integral and keeping $N$ harmonics gives

$$\Pi_N(x;b,P)=\frac bP+\sum_{j=1}^{N}\frac{2}{\pi j}\sin\frac{\pi jb}{P}\,\cos\frac{2\pi jx}{P}.$$

The mask transmission is 1 minus the window of the line minus the product of the two windows of the assist. The transmitted orders fill a rectangle, so I can truncate each factor separately. The field and the intensity are

$$E=1-\Pi_2(x;a,P_x)-\Pi_2(x-d;b,P_x)\,\Pi_1(y;\ell,P_y),\qquad I=E^2. \tag{20}$$

This finite sum of smooth terms satisfies P1. I call a result *direct* when I obtain it numerically from (20), without expanding about the minimum.

### Checking the premises

On the cut $y=0$ the field is a trigonometric polynomial of degree 2, so it has at most four stationary points per period. I find four:

| Stationary point | $x$ (nm) | $I$ |
|---|---|---|
| Maximum on the open side | −201 | 1.48 |
| Minimum of the line | −26.4 | 0.276 |
| Maximum between line and assist | 95.6 | 0.563 |
| Minimum of the assist | 222 | 0.249 |

The field is positive at both minima, so $I$ has no further stationary points. Both maxima exceed $T_0$, which establishes P4 and keeps the line separate from the assist. The minimum of the assist lies below both $T_0$ and $I_{\mathrm m}$. The assist therefore prints at $D=1$ and still prints when the neck closes.

At $x_{\mathrm m}$ the transverse factor of the assist in (20) is negative, −0.0357, while its longitudinal factor is 1.21. The assist thus adds to the positive field and brightens the floor of the line. The floor is $I_{\mathrm m}$ = 0.2762 beside the assist, against 0.1951 on the cut $y=P_y/2$ midway between assists.

Differentiating (20) at the hotspot gives $C$ = 9.23 × 10⁻⁵ nm$^{-2}$ and $B$ = 5.61 × 10⁻⁶ nm$^{-2}$. Both are positive, so P3 and P5 hold. The higher derivatives give $p$ = −0.00298 nm$^{-1}$ and $\beta$ = 5.21 × 10⁻⁷ nm$^{-2}$.

### The collapse

At $D=1$ the direct width is 87.0 nm midway between assists and 45.5 nm at the neck. The direct rates at which these widths fall are 1.19 nm and 2.88 nm per percent of dose, and (13) gives 2.86 nm for the neck. The centre of the neck lies 0.789 nm from the intensity minimum, towards the assist, where (9) gives 0.767 nm.

I now raise the dose so that the margin falls by a factor of four from row to row. The direct sensitivity is (10), evaluated at the direct edges.

| $D$ | $s$ | $w$, direct (nm) | $w_0$ (nm) | $dw/dT$, direct (nm) | $4/(Cw_0)$ (nm) |
|---|---|---|---|---|---|
| 1.0000 | 0.0238 | 45.47 | 45.40 | 960.1 | 954.7 |
| 1.0632 | 0.00594 | 22.71 | 22.70 | 1911 | 1909 |
| 1.0803 | 0.00149 | 11.35 | 11.35 | 3820 | 3819 |
| 1.0846 | 3.72 × 10⁻⁴ | 5.675 | 5.675 | 7638 | 7638 |

From one row to the next $w_0$ halves and $4/(Cw_0)$ doubles. The direct values agree with both within 1% in every row.

By (14), the neck closes at $D_*$ = 1.086, an overdose of 8.61 %. Extrapolating the direct width of the first row linearly in $T$ would put the closure at $D$ = 1.187. Extrapolating its square puts it at $D$ = 1.086. At a dose 1 % above $D_*$, equation (17) gives a gap of 62.4 nm. Solving $I=T$ and $I_x=0$ for the tips gives a direct gap of 61.1 nm.

For the mask response I find $\kappa$ = 0.00712 nm$^{-1}$. At $D=1$ the leading term of (18) gives $M$ = 6.78, and the direct value is 6.87. By (19), a loop that is to hold this neck at its width at $D=1$ needs a gain below 0.29; the direct bound $2/M$ is 0.29.